# Charge scale and ion mobility of a memristive cell with the window x(1−x)

## Result

A cell of thickness $D$ has a doped fraction $x$ and resistance $M=R_{\rm on}x+R_{\rm off}(1-x)$, with $R_{\rm off}>R_{\rm on}$. Positive current $i$ increases $x$:

$$\frac{dx}{dt}=\frac{i}{Q}\,x(1-x),\qquad Q=\frac{D^2}{\mu R_{\rm on}},$$

where $\mu$ is the ion mobility. Let $q$ be the charge passed since $x=x_0$, with $0<x_0<1$. Then

$$x(q)=\frac{1}{1+\frac{1-x_0}{x_0}e^{-q/Q}} .$$

Resistances $R_0,R_1,R_2$ read at charges $0,\,q_1,\,q_2=2q_1$ determine the parameters through $\ell_k=\ln\frac{R_{\rm off}-R_k}{R_k-R_{\rm on}}$:

$$Q=\frac{q_2}{\ell_2-\ell_0},\qquad \mu=\frac{D^2}{R_{\rm on}Q},\qquad x_0=\frac{R_{\rm off}-R_0}{R_{\rm off}-R_{\rm on}} .$$

For independent reading errors of standard deviation $\sigma_R$, to first order,

$$s_k=\frac{\sigma_R(R_{\rm off}-R_{\rm on})}{(R_{\rm off}-R_k)(R_k-R_{\rm on})},\qquad \frac{\sigma_Q}{Q}=\frac{\sigma_\mu}{\mu}=\frac{\sqrt{s_0^2+s_2^2}}{\ell_2-\ell_0}.$$

## Data

The readings are made up for this exercise and rounded, with $\sigma_R$ = 0.1 kΩ.

| Charge (µC) | Resistance (kΩ) |
|---|---|
| 0 | 13.7 |
| 10 | 8.6 |
| 20 | 3.5 |

The model cell has assumed values $R_{\rm on}$ = 1 kΩ, $R_{\rm off}$ = 16 kΩ and $D$ = 10 nm, taken as free of error.

**Problem.** Find $Q$, $\mu$ and $x_0$ with their standard deviations, and test the readings against the model.

## Solution

- $Q$ = 6.03 ± 0.13 µC
- $\mu$ = (1.66 × 10⁻¹⁰) ± (3.5 × 10⁻¹²) cm²/(V s)
- $x_0$ = 0.153 ± 0.007

The model requires $c=\ell_0-2\ell_1+\ell_2=0$. The readings give $c$ = -0.046, with standard deviation $\sqrt{s_0^2+4s_1^2+s_2^2}$ = 0.088. The deviation from zero is less than one standard deviation, so the readings are consistent with the model.

## Proof

By the chain rule,

$$\frac{d}{dt}\ln\frac{x}{1-x}=\frac{1}{x(1-x)}\frac{dx}{dt}=\frac{i}{Q}.$$

Integration gives $\ln\frac{x}{1-x}=\ln\frac{x_0}{1-x_0}+\frac{q}{Q}$, which is the stated $x(q)$. Since $R_{\rm off}-M=(R_{\rm off}-R_{\rm on})x$ and $M-R_{\rm on}=(R_{\rm off}-R_{\rm on})(1-x)$, $\ell_k$ equals this log-odds. It is linear in $q$ with slope $1/Q$, which gives $Q$ and $c=0$.

Differentiation gives

$$\frac{d\ell_k}{dR_k}=-\frac{R_{\rm off}-R_{\rm on}}{(R_{\rm off}-R_k)(R_k-R_{\rm on})},$$

hence $s_k$. Independent errors add in quadrature in $\ell_2-\ell_0$. As $Q$ is inversely proportional to this difference and $\mu$ to $Q$, all three share one relative error. Linearity of $x_0$ in $R_0$ gives $\sigma_{x_0}=\sigma_R/(R_{\rm off}-R_{\rm on})$. ∎

## Consequences

**Locking.** A finite charge changes the log-odds by a finite amount, so an interior state never reaches 0 or 1. At either end the window vanishes, and the state stays there for every current. Since $s_k=\sigma_R/[(R_{\rm off}-R_{\rm on})x_k(1-x_k)]$, the error of $\ell_k$ diverges towards both ends.

**Window scale.** With the Joglekar window $4x(1-x)$ the exponent becomes $-4q/Q$. The same readings then give four times the $Q$ and a quarter of the $\mu$.

**Biolek window.** Take $f=1-x^2$ for $i>0$ and $f=1-(1-x)^2$ for $i<0$. Now $f=1$ at $x=0$ for positive current and at $x=1$ for negative current, so both ends can be left. From $x=0$, a charge $+Q$ leads to $x=\tanh 1$. A following charge $-Q$ leads to

$$x=1-\tanh\left[1+\operatorname{artanh}(1-\tanh 1)\right]$$

= 0.154, not to 0. The net charge is zero but the state has changed, so $x$ is no longer a function of $q$ alone.